# Fano conductance of a direct tunnelling path and one localized level

## 1. From two paths to the Fano profile

A conductance calculation for a quantum dot with a leakage path past it must settle at the start whether the two paths are added as conductances or as amplitudes. The choice can decide whether a given gate setting conducts or blocks. If amplitudes are added, a second decision follows. When the computed or measured dip stops short of zero, the remainder may come from a phase between the paths or from a separate incoherent current. Both decisions rest on the transmission of one direct path in parallel with one level.

### Model and conventions

Two leads, $L$ and $R$, each have one open channel per spin. Let $|a_j\rangle$ be the normalized orbital at the end of lead $j$, and let $|d\rangle$ be the localized level at energy $e_0$. The Hamiltonian for one spin is

$$H=H_L+H_R+e_0|d\rangle\langle d|+\Big[V_L|a_L\rangle\langle d|+V_R|a_R\rangle\langle d|+W|a_R\rangle\langle a_L|+\text{h.c.}\Big]. \tag{1}$$

Electrons do not interact, and the two spins conduct independently. The direct amplitude $W$ is nonzero unless a limit says otherwise, and at least one of $V_L,V_R$ is nonzero.

Let $|jE\rangle$ be the states of the isolated lead $j$, normalized by $\langle jE|jE'\rangle=\delta(E-E')$. Their phases are chosen so that $\langle a_j|jE\rangle=\sqrt{\rho_j}$, where $\rho_j(E)$ is the density of states on the end orbital. The retarded Green function on that orbital is

$$g_j(E)=\langle a_j|(E+i0-H_j)^{-1}|a_j\rangle=-i\pi\rho_j . \tag{2}$$

The imaginary part is general. Dropping the real part and taking $\rho_j$ constant is the flat-band assumption, which is reasonable when $\rho_j$ changes little over the energies of interest and $g_j$ has a negligible real part there.

Three phases can be chosen freely: those of $|d\rangle$, of lead $L$ and of lead $R$. They can make $V_L$ and $W$ real and positive, but the phase

$$\varphi=\arg\!\left(\frac{V_RV_L^*}{W}\right) \tag{3}$$

does not change under any such choice. It is the phase of the path through the level relative to the direct path, before the energy denominator is counted. Below, $V_L>0$, $W>0$ and $V_R=|V_R|e^{i\varphi}$.

### Eliminating the level

Consider a stationary state $|\psi\rangle$ with a wave incident from lead $j$. Write $A_i=\langle a_i|\psi\rangle$ and $d=\langle d|\psi\rangle$. Projecting $H|\psi\rangle=E|\psi\rangle$ on the level gives

$$(E-e_0)\,d=V_L^*A_L+V_R^*A_R. \tag{4}$$

The end of lead $i$ is driven by the amplitude $s_i=V_id+\sum_l W_{il}A_l$, where $W_{RL}=W$, $W_{LR}=W^*$ and the diagonal elements vanish. Inserting $d$ from (4),

$$s_i=\sum_l B_{il}A_l,\qquad B_{il}=W_{il}+\frac{V_iV_l^*}{E-e_0}. \tag{5}$$

The level has become an energy-dependent coupling. Its sign changes as $E$ passes $e_0$, so that for real couplings it adds to the direct path on one side of the level and opposes it on the other.

### The scattering matrix

The part of the state in lead $i$ is the incident wave, if $i=j$, plus the response to the drive:

$$|\psi_i\rangle=\delta_{ij}|jE\rangle+(E+i0-H_i)^{-1}|a_i\rangle s_i. \tag{6}$$

To read off the outgoing wave, expand the second term in lead states. The coefficient of $|iE'\rangle$ is $\sqrt{\rho_i}\,s_i/(E-E'+i0)$. At a distance $x$ deep inside the lead, $|iE'\rangle$ consists of an incoming wave $e^{-ik'x}$ and an outgoing wave $e^{ik'x}$ of equal modulus, with $k'$ increasing with $E'$. The pole lies at $E'=E+i0$, in the upper half plane. For large $x$ the outgoing factor allows the contour to be closed there, and since $1/(E-E'+i0)=-1/(E'-E-i0)$, the integral gives $-2\pi i$ times the integrand's residue factor at $E'=E$. The incoming factor is closed below and encloses no pole. Relative to the outgoing wave of the isolated lead, the amplitude is therefore

$$S_{ij}=\delta_{ij}-2\pi i\sqrt{\rho_i}\,s_i . \tag{7}$$

Projecting (6) on $\langle a_i|$ and using (2) and (5) gives $A_i=\sqrt{\rho_i}\,\delta_{ij}-i\pi\rho_i\sum_lB_{il}A_l$. Collect the two possible incident leads as columns, and let $\rho$ be the diagonal matrix of densities. Then

$$A=(1+i\pi\rho B)^{-1}\sqrt\rho ,\qquad S=1-2\pi i\sqrt\rho\,B\,(1+i\pi\rho B)^{-1}\sqrt\rho. \tag{8}$$

Define $K=\pi\sqrt\rho\,B\sqrt\rho$. Because $(1+i\pi\rho B)\sqrt\rho=\sqrt\rho\,(1+iK)$, the inverse in (8) can be moved through $\sqrt\rho$:

$$S=1-2iK(1+iK)^{-1}=(1-iK)(1+iK)^{-1}. \tag{9}$$

The matrix $K$ is Hermitian, so the two factors commute and $S^\dagger S=1$: current is conserved. With

$$\Gamma_j=2\pi\rho_j|V_j|^2,\quad \Gamma=\Gamma_L+\Gamma_R,\quad M=\sqrt{\Gamma_L\Gamma_R},\quad w=\pi\sqrt{\rho_L\rho_R}\,|W|,\quad x=E-e_0, \tag{10}$$

where $x$ from now on is an energy, the elements are

$$K_{LL}=\frac{\Gamma_L}{2x},\qquad K_{RR}=\frac{\Gamma_R}{2x},\qquad K_{RL}=w+\frac{Me^{i\varphi}}{2x}=K_{LR}^*. \tag{11}$$

### Transmission amplitude

Since $1-iK=2-(1+iK)$, equation (9) is also $S=-1+2(1+iK)^{-1}$. The $RL$ element of the inverse of a $2\times2$ matrix is minus the $RL$ element divided by the determinant. Hence

$$S_{RL}=\frac{-2iK_{RL}}{\det(1+iK)},\qquad \det(1+iK)=1+i\,\mathrm{tr}K-\det K. \tag{12}$$

In the determinant of $K$ the double poles cancel:

$$\det K=\frac{M^2}{4x^2}-\left|w+\frac{Me^{i\varphi}}{2x}\right|^2=-w^2-\frac{wM\cos\varphi}{x}. \tag{13}$$

The cancellation reflects the fact that a single level supplies one path: its contribution to $K$ has rank one. Insert (13) and $\mathrm{tr}K=\Gamma/(2x)$ in (12), then multiply numerator and denominator by $x$:

$$S_{RL}=-2i\,\frac{wx+\tfrac12Me^{i\varphi}}{(1+w^2)x+wM\cos\varphi+\tfrac{i}{2}\Gamma}. \tag{14}$$

This form is regular at $x=0$. The numerator contains the two paths. The denominator contains their repeated scattering, including trips that leave by one path and return by the other.

Energy-normalized incident states carry a particle current $1/h$ per unit energy. With $\mathcal T=|S_{RL}|^2$ and two spins, the current is $I=(2e/h)\int\mathcal T\,(f_L-f_R)\,dE$, where $f_j$ is the Fermi function of lead $j$. Expanding to first order in the voltage,

$$G=\frac{2e^2}{h}\int\left(-\frac{\partial f}{\partial E}\right)\mathcal T(E)\,dE, \tag{15}$$

which at zero temperature is $(2e^2/h)\,\mathcal T(E_F)$.

### The Fano form

Complete the energy variable in the denominator of (14) by setting

$$e_r=e_0-\frac{wM\cos\varphi}{1+w^2},\qquad \tilde\Gamma=\frac{\Gamma}{1+w^2},\qquad \varepsilon=\frac{2(E-e_r)}{\tilde\Gamma}. \tag{16}$$

The denominator is then $(1+w^2)(E-e_r)+i\Gamma/2=\tfrac12\Gamma(\varepsilon+i)$. In the numerator, (16) gives $x=\tfrac12\tilde\Gamma\varepsilon-wM\cos\varphi/(1+w^2)$, so that

$$wx+\tfrac12Me^{i\varphi}=\tfrac12w\tilde\Gamma(\varepsilon+q),\qquad q=\frac{M}{w\tilde\Gamma}\left[e^{i\varphi}-\frac{2w^2\cos\varphi}{1+w^2}\right]. \tag{17}$$

Let $\alpha=4\Gamma_L\Gamma_R/\Gamma^2$, which is one for equal couplings and smaller otherwise. Then $M/\tilde\Gamma=\tfrac12\sqrt\alpha\,(1+w^2)$. Writing $e^{i\varphi}=\cos\varphi+i\sin\varphi$ turns (17) into

$$q=\frac{\sqrt\alpha}{2w}\Big[(1-w^2)\cos\varphi+i(1+w^2)\sin\varphi\Big]. \tag{18}$$

The ratio of numerator to denominator in (14) is $[w/(1+w^2)](\varepsilon+q)/(\varepsilon+i)$. Its squared modulus, with the prefactor 4, is

$$\boxed{\;\mathcal T=T_b\,\frac{|\varepsilon+q|^2}{\varepsilon^2+1},\qquad T_b=\frac{4w^2}{(1+w^2)^2}.\;} \tag{19}$$

Far from the level, $|\varepsilon|\to\infty$ and $\mathcal T\to T_b$, the transmission of the direct path by itself.

Several limits show what the parameters do. As $w\to0$, $T_b|q|^2\to\alpha$ and (19) becomes the resonance $\alpha/(1+\varepsilon^2)$ of a level without a direct path. If one of the couplings vanishes, $\alpha=q=0$ and $\mathcal T=T_b\varepsilon^2/(1+\varepsilon^2)$: a level attached to one side cuts a symmetric dip in the direct path. Changing $\varphi$ from 0 to $\pi$ reverses the sign of $q$ and mirrors the profile. At $\varphi=\pi/2$, $|q|^2=\alpha/T_b$ and $\mathcal T=(T_b\varepsilon^2+\alpha)/(\varepsilon^2+1)$, a symmetric curve that runs from $T_b$ far away to $\alpha$ at the level.

### Range of the curve and what a fit can decide

Let $\tau=\mathcal T/T_b$ and $q=q_r+iq_i$. A value $\tau$ occurs at a finite energy if the equation

$$(1-\tau)\varepsilon^2+2q_r\varepsilon+|q|^2-\tau=0 \tag{20}$$

has a real root. For $\tau\ne1$ this requires $q_r^2\ge(1-\tau)(|q|^2-\tau)$, or $\tau^2-(1+|q|^2)\tau+q_i^2\le0$. The extremes of the transmission are therefore

$$T_\pm=\frac{T_b}{2}\left[1+|q|^2\pm\sqrt{(1+|q|^2)^2-4q_i^2}\right]. \tag{21}$$

When $q_r=0$ one of these extremes is the background, approached at infinite $|\varepsilon|$. For real nonzero $q$, $T_-=0$ and $T_+=T_b(1+q^2)$. Substituting $\varepsilon=1/q$ in (19) gives this maximum. With $\cos^2\varphi=1$, (18) gives $q^2=\alpha(1-w^2)^2/(4w^2)=\alpha(1-T_b)/T_b$, so

$$T_+=T_b+\alpha(1-T_b). \tag{22}$$

Unequal couplings lower the peak below one but leave the zero intact.

Now suppose a dip has a nonzero minimum. Expanding (19),

$$\mathcal T=T_b+\frac{T_b(|q|^2-1)+2T_bq_r\varepsilon}{\varepsilon^2+1}. \tag{23}$$

Compare this with a constant $T_0$ plus a profile of real parameter $p$, $T_0+T_1(\varepsilon+p)^2/(\varepsilon^2+1)$. The curves coincide if

$$T_0+T_1=T_b,\qquad T_1(p^2-1)=T_b(|q|^2-1),\qquad T_1p=T_bq_r. \tag{24}$$

For $q_r\ne0$, eliminating $p$ gives $T_1^2+T_b(|q|^2-1)T_1-T_b^2q_r^2=0$. This has one positive root, because the product of its roots is negative:

$$T_1=\frac{T_b}{2}\left[1-|q|^2+\sqrt{(|q|^2-1)^2+4q_r^2}\right],\qquad T_0=T_b-T_1=T_-. \tag{25}$$

The last equality follows from $(|q|^2-1)^2+4q_r^2=(1+|q|^2)^2-4q_i^2$. A single curve at fixed $\varphi$ with $q_r\ne0$ thus cannot tell a complex $q$ from a real one with an incoherent constant. Within this model, a change of magnetic flux through the loop can separate them, since it changes $\varphi$, and $q$ then follows $\varphi$ in the way fixed by (18).

## 2. The exact zero, its limits, and a GaAs dot

From the first half we take the level energy $e_0$, the couplings $V_L,V_R$ and the direct amplitude $W$. The widths are $\Gamma_L,\Gamma_R$, with sum $\Gamma$ and $M=\sqrt{\Gamma_L\Gamma_R}$. The dimensionless direct coupling is $w$, and $\varphi=\arg(V_RV_L^*/W)$. The transmission is (19), with $e_r$, $\tilde\Gamma$ and $\varepsilon$ from (16) and $q$ from (18). The background is $T_b$, and $\alpha=4\Gamma_L\Gamma_R/\Gamma^2$.

### Condition for cancellation

The denominator of (14) has imaginary part $\Gamma/2>0$ and cannot vanish at a real energy. A zero therefore requires $w(E-e_0)=-\tfrac12Me^{i\varphi}$. If both level couplings are nonzero, the left side is real and the right side must be real too: $\sin\varphi=0$. Equation (10) gives $M/(2w)=|V_LV_R|/|W|$, from which the densities have cancelled. The two conditions are

$$\boxed{\;\mathrm{Im}\,\frac{V_RV_L^*}{W}=0,\qquad E_0=e_0-\frac{V_RV_L^*}{W}.\;} \tag{26}$$

If one coupling vanishes, the same formula correctly gives $E_0=e_0$. The first condition concerns phase, the second energy; equality of $\Gamma_L$ and $\Gamma_R$ is not needed. When the orbitals can be chosen real, as without a magnetic field or spin-orbit coupling, the phase condition is met.

The position in (26) does not depend on the flat-band assumption. For general $g_L,g_R$, (6) gives $A=(1-gB)^{-1}\sqrt\rho$, and the transmission is proportional to the $RL$ element of $B(1-gB)^{-1}$. Writing out the inverse, with $D=\det(1-gB)$,

$$[B(1-gB)^{-1}]_{RL}=\frac{B_{RL}(1-g_RB_{RR})+B_{RR}\,g_RB_{RL}}{D}=\frac{B_{RL}}{D}. \tag{27}$$

For nonzero couplings the zero is at $B_{RL}=0$, which is (26). There $D=(1-g_LB_{LL})(1-g_RB_{RR})$. Neither factor vanishes inside both bands, because $B_{jj}$ is real and $g_j$ has a nonzero imaginary part. A further direct channel that is coupled neither to the level nor to the orbitals $|a_L\rangle$ and $|a_R\rangle$ adds its own transmission and leaves a floor.

### Occupation at the zero

The charge on the level is needed to judge interactions. With the direct link in place, the Green function of the two lead ends is $(g^{-1}-\mathsf W)^{-1}$, where $\mathsf W$ is the matrix with elements $W_{il}$. Define $v_j=\sqrt{\pi\rho_j}\,V_j$ and let $\sigma$ be the $2\times2$ matrix that exchanges $L$ and $R$. Since $g_j^{-1}=i/(\pi\rho_j)$, the self-energy of the level is

$$\Sigma=v^\dagger(i-w\sigma)^{-1}v=-\frac{v^\dagger(i+w\sigma)v}{1+w^2}=-\frac{wM\cos\varphi}{1+w^2}-\frac{i\tilde\Gamma}{2}. \tag{28}$$

The second step uses $(i-w\sigma)(i+w\sigma)=-(1+w^2)$. The third uses $v^\dagger v=\Gamma/2$ and $v^\dagger\sigma v=M\cos\varphi$. Thus $G_d=1/(E-e_r+i\tilde\Gamma/2)$. At zero temperature the occupation per spin is the integral of the Lorentzian $-\mathrm{Im}\,G_d/\pi$ up to $E_F$, which is $\tfrac12+\arctan(\varepsilon_F)/\pi$, with $\varepsilon_F$ the value of $\varepsilon$ at $E_F$. At the zero, $\varepsilon_F=-q$ with $q$ real, and

$$n_0=\tfrac12-\frac{1}{\pi}\arctan q. \tag{29}$$

### Temperature, bias and dephasing

Let $q$ be real and place the zero at the Fermi energy. For a small energy offset $\delta E$, put $\varepsilon=-q+2\,\delta E/\tilde\Gamma$ in (19). To leading order,

$$\mathcal T\simeq C\,\delta E^2,\qquad C=\frac{4T_b}{\tilde\Gamma^2(1+q^2)}. \tag{30}$$

The thermal average in (15) needs the mean of $\delta E^2=(k_BT)^2y^2$ with weight $e^{-y}/(1+e^{-y})^2$. Expanding the weight for $y>0$,

$$2\int_0^\infty\! y^2\sum_{m\ge1}(-1)^{m+1}m\,e^{-my}\,dy=4\sum_{m\ge1}\frac{(-1)^{m+1}}{m^2}=\frac{\pi^2}{3}. \tag{31}$$

The thermal floor is $C\pi^2(k_BT)^2/3$ to leading order. At zero temperature, a bias $V$ with a symmetric energy window of width $eV$ has mean $\delta E^2=(eV)^2/12$. It gives $I/V$ a floor $C(eV)^2/12$ in units of $2e^2/h$, if the bias does not shift the level.

Dephasing can be modelled by a third lead $P$, attached to the level with width $\gamma$, whose potential adjusts so that it draws no net current. Electrons that enter it return without phase memory. For real couplings $T_{ij}=T_{ji}$. The condition of zero current fixes the probe potential at $\mu_P=(T_{PL}\mu_L+T_{PR}\mu_R)/(T_{PL}+T_{PR})$. The current into $R$ is proportional to $T_{RL}(\mu_L-\mu_R)+T_{RP}(\mu_P-\mu_R)$, so the effective transmission is

$$T_{\rm eff}=T_{RL}+\frac{T_{RP}T_{PL}}{T_{RP}+T_{PL}}. \tag{32}$$

By (7), $T_{PL}=2\pi\gamma|d|^2$, where $d$ is the level amplitude for incidence from $L$. To lowest order in $\gamma$ it follows from the linked leads without the probe:

$$d=\frac{G_d}{\sqrt\pi}\left[v^\dagger(1+iw\sigma)^{-1}\right]_L=\frac{G_d}{\sqrt\pi}\,\frac{v_L^*-iwv_R^*}{1+w^2}. \tag{33}$$

For real couplings the cross term in $|v_L^*-iwv_R^*|^2$ vanishes, and with $|v_j|^2=\Gamma_j/2$,

$$T_{PL}=\gamma F_L|G_d|^2,\qquad F_L=\frac{\Gamma_L+w^2\Gamma_R}{(1+w^2)^2}. \tag{34}$$

Exchanging $L$ and $R$ gives $T_{PR}$ and $F_R$, and $F_L+F_R=\tilde\Gamma$. The probe replaces $E-e_0$ by $E-e_0+i\gamma/2$ in (14), so at the zero the coherent $T_{RL}$ is of order $\gamma^2$. With $|G_d|^2=4/[\tilde\Gamma^2(1+q^2)]$ there, (32) gives

$$T_{\rm eff}\simeq\frac{4\gamma F_LF_R}{\tilde\Gamma^3(1+q^2)}. \tag{35}$$

This dephasing floor is linear in $\gamma$, whereas the thermal floor found from (30) and (31) is quadratic in temperature.

### A small, strongly coupled GaAs dot

Take $\Gamma_L=0.20$ meV, $\Gamma_R=0.10$ meV, $w=0.20$ and $\varphi=0$. A gate moves $e_0$ while $E_F$ stays fixed. The parameters follow as

$$\alpha=\frac{4(0.20)(0.10)}{0.30^2}=0.889,\quad T_b=\frac{0.16}{1.04^2}=0.148,\quad \tilde\Gamma=\frac{0.30}{1.04}=0.288\ \text{meV}, \tag{36}$$

$$q=\frac{\sqrt{0.889}\,(0.96)}{0.40}=2.26,\qquad e_r-e_0=-\frac{0.20\,(0.1414)}{1.04}=-0.027\ \text{meV}. \tag{37}$$

The zero lies at $e_0-E_F=M/(2w)=0.1414/0.40=0.354$ meV. The peak, at $\varepsilon=1/q$, lies at $e_0-E_F=0.027-0.288/(2\times2.26)=-0.037$ meV. Its transmission is $0.148+0.889(0.852)=0.905$. Since $2e^2/h=77.5$ µS, the peak conductance is 70.1 µS and the background is 11.5 µS. Equation (19) gives the profile at zero temperature:

| $e_0-E_F$ (meV) | $\mathcal T$ | $G$ (µS) |
|---:|---:|---:|
| −1.0 | 0.252 | 19.5 |
| −0.5 | 0.361 | 28.0 |
| −0.2 | 0.626 | 48.5 |
| 0.0 | 0.858 | 66.5 |
| 0.2 | 0.069 | 5.3 |
| 0.5 | 0.013 | 1.0 |
| 1.0 | 0.064 | 5.0 |

At 1 meV from the Fermi energy the curve is still far from $T_b$ on both sides, because the interference term in (23) falls off as $1/\varepsilon$.

The first decision posed at the opening can now be given a number. At the gate setting of the zero, the level without the direct path would transmit $M^2/(x^2+\Gamma^2/4)=0.020/(0.125+0.0225)=0.136$. Adding this to $T_b$ would predict $0.284\times77.5=22$ µS where the coherent sum gives zero.

### How deep the dip can be

At 100 mK, $k_BT=0.00862$ meV, and (30) gives $C=1.16$ meV$^{-2}$. The thermal floor is $1.16\,(3.29)(0.00862)^2=2.8\times10^{-4}$, or 0.022 µS. A bias of 10 µV contributes $1.16\,(0.010)^2/12=1.0\times10^{-5}$. For a dephasing time of 1 ns, $\gamma=\hbar/(1\ \text{ns})=6.6\times10^{-4}$ meV. With $F_L=0.189$ meV and $F_R=0.100$ meV, (35) gives $3.4\times10^{-4}$.

A stray field of 1 mT through a loop of 0.05 µm² gives $\varphi=2\pi BA/(h/e)=0.076$ rad. Equation (21) then gives a minimum of $8.4\times10^{-4}$, the largest of these four floors. At $\varphi=\pi/4$ the minimum is 0.073, half the background. Only the loop phase is included here, not the effect of the field on the orbitals.

To size the finite band, let each lead be a semi-infinite chain with hopping $-J$ and energy $E=-2J\cos k$, with $E_F$ at the band centre. The end Green function obeys $g=1/(E-J^2g)$, so at the centre $g=-i/J$ and $\pi\rho=1/J$. A Fermi energy of 7 meV above the band bottom requires $J=3.5$ meV. The Schrödinger equations at the two end sites and the level, with incoming and outgoing waves in the chains, were solved numerically as a linear system. With the gate held at the zero and the electron energy varied within 1 meV of $E_F$, $\mathcal T$ differs from (19) by at most 0.031. The chain represents the band bottom, not the detailed GaAs density of states.

### Charging and neighbouring levels

Equation (29) gives $n_0=0.13$. Take a charging energy $U=2$ meV. In an unpolarized mean-field treatment each spin sees the level at $e_0+Un$, so the zero appears at a bare level position of $0.354-0.265=0.089$ meV above $E_F$. With $U/\tilde\Gamma\approx7$ this shift of 0.265 meV is an overestimate. Mean field ignores that the two spins avoid each other on the level, so its shift grows linearly with $U$, whereas the true shift grows much more slowly once $U$ exceeds $\tilde\Gamma$; here it is of order 0.1 meV. At a fixed gate setting the transmission keeps the form (19) as a function of energy, with $e_0+Un$ in place of $e_0$, and the zero survives. As a function of the gate the profile is distorted, because $n$ changes as the level moves.

A small spin imbalance is multiplied by $-UA_F$ when one spin's occupation is recomputed from the other's, where $A_F=2/[\pi\tilde\Gamma(1+\varepsilon_F^2)]$ is the level density at $E_F$. At the zero $UA_F=0.72$, so the unpolarized solution is stable against it. At the peak, $\varepsilon_F=1/q$ gives $UA_F=3.7$, and the unpolarized mean field is unstable. The calculated peak height is therefore a non-interacting result, not a prediction for a dot with this $U$.

A second level at $e_0+\Delta$, with equal coupling strengths and relative sign $s=\pm1$ in its product $V_RV_L^*$, adds a term to $B_{RL}$. With $y=e_0-E_F$ and $a=V_RV_L^*/W=0.354$ meV, the zero condition $1-a/y-sa/(y+\Delta)=0$ becomes

$$y^2+[\Delta-a(1+s)]\,y-a\Delta=0. \tag{38}$$

For $\Delta=0.5$ meV the positive root is 0.537 meV for $s=+1$ and 0.239 meV for $s=-1$. The negative root, $-0.329$ meV and $-0.739$ meV respectively, is a second zero brought in by the added level. If the second level lies below, $\Delta=-0.5$ meV, and $s=-1$, the discriminant is $0.25-0.71<0$ and there is no zero. A numerical scan of the chain model over $|y|<1$ meV finds no transmission below 0.176. For this sign and order, with equal strengths and $a>0$, the zero is lost whenever $|\Delta|<4a=1.4$ meV. This holds without charging. With the same $U$ between all electrons on the dot, mean field raises the upper level by $U(n_1+2n_2)$ and the lower by $U(n_2+2n_1)$, where $n_1$ and $n_2$ are their occupations per spin, so the distance becomes $|\Delta|+U(n_2-n_1)$. For a filled lower level and $U=2$ meV this is about $0.5+2(1-0.13)=2.2$ meV, more than $4a$. Equation (38) with $\Delta=-2.2$ meV then has a root at 0.44 meV, and the zero survives.

### Relation to real dots

The widths, the charging energy, the level spacing of 0.5 meV, the Fermi energy and the temperature are rough typical values for small GaAs dots with open tunnel barriers. The direct coupling $w$ depends on the device and was chosen freely, as were the loop area and the stray field; the dephasing time is a rough order of magnitude. Of the simplifications examined here, the absence of charging and the single level affect the position of the zero most. For the present numbers, charging moves the gate position of the zero by 0.26 meV in mean field, which overestimates the shift, and a neighbouring level moves it by roughly 0.1 to 0.2 meV. Removal of the zero by a level below was found only without charging. These shifts are a sizeable fraction of the dressed width of 0.29 meV. Reading $V_RV_L^*/W$ from the distance between a measured dip and the bare level therefore requires both corrections, whereas the thermal, bias and dephasing floors found above would hardly alter the visible profile.
